# Does NiSi resist splitting into Ni2Si and NiSi2?

## Problem

Nickel monosilicide, NiSi, can in principle separate into a nickel-rich and a silicon-rich silicide. The formation energies per formula unit are

$$E_1=E(\mathrm{NiSi})=-0.89\ \text{eV},\quad E_2=E(\mathrm{Ni_2Si})=-1.48\ \text{eV},\quad E_3=E(\mathrm{NiSi_2})=-0.90\ \text{eV}.$$

They are measured from solid Ni and crystalline Si, whose formation energies are therefore zero, and hold at zero temperature and pressure.

(a) Balance the disproportionation of NiSi into Ni$_2$Si and NiSi$_2$, and find its energy.

(b) Could isolated NiSi split more cheaply into some other mixture of Ni, Si, Ni$_2$Si and NiSi$_2$?

(c) For what range of nickel chemical potential is NiSi the stable phase among those listed?

(d) Take a NiSi film 20 nm thick at 1000 K. Estimate whether rounding of the data, vibrations, electronic excitations, stress and interfaces could reverse the answer to (a). Use these rough parameters:

- volume per NiSi: $v=0.024\ \text{nm}^3$
- phonon energy: 0.030 eV, with product frequencies 5 % lower
- density of electronic states: higher in the products by $G=1\ \text{eV}^{-1}$ per balanced reaction, both spins counted
- stress: 1 GPa, with a relative volume change of 1 %
- interface energy: changed by $g=1\ \text{J/m}^2$ of film area

## Hints

1. A formula unit of Ni$_2$Si has three atoms and one of NiSi has two. Conserve atoms before comparing energies.
2. For (b), look for a price per Ni atom and a price per Si atom such that no rival phase costs less than its atoms are worth.
3. For (c), the prices must add up to $E_1$ if NiSi is present in equilibrium. Each other phase then sets a limit.
4. For (d), express every effect as an energy per balanced reaction. That reaction involves six atoms, hence 18 vibrational modes.

## Solution

### (a) The reaction energy

Let $n$ units of NiSi give $p$ units of Ni$_2$Si and $q$ units of NiSi$_2$. Conservation of Ni and of Si requires

$$n=2p+q,\qquad n=p+2q .$$

Subtracting the second equation from the first gives $0=p-q$, so $p=q$ and $n=3p$. The smallest whole numbers give

$$3\,\mathrm{NiSi}\rightarrow \mathrm{Ni_2Si}+\mathrm{NiSi_2}.$$

The reaction energy, products minus reactants, is

$$D=E_2+E_3-3E_1=-1.48-0.90+3(0.89)=-2.38+2.67=+0.29\ \text{eV}.$$

The positive sign means that the products lie higher, so three NiSi units resist this split by 0.29 eV. This is 28.0 kJ per mole of the reaction as written, or 0.097 eV per NiSi.

The choice of elemental reference does not matter. Adding $r_\mathrm{Ni}$ per Ni atom and $r_\mathrm{Si}$ per Si atom to all energies adds $3r_\mathrm{Ni}+3r_\mathrm{Si}$ to each side, which cancels in $D$.

The same result can be read per atom. The energies are $-0.445$ eV for NiSi, $-0.493$ eV for Ni$_2$Si and $-0.300$ eV for NiSi$_2$. Ni$_2$Si has the lowest value, yet it cannot form alone from NiSi, because silicon would be left over. Each product takes three of the six atoms, so the mixture has the mean energy

$$\tfrac12(-0.4933-0.3000)=-0.3967\ \text{eV per atom}.$$

NiSi lies 0.048 eV per atom below this, which is $D/6$.

$D$ is a difference between end states. It is not the activation barrier of the reaction, about which the three given energies say nothing. Nor does it protect the shape of a film: when a continuous NiSi film breaks up into NiSi islands, the phase is the same before and after, so the bulk formation energy cancels. The driving force then comes from surface and interface energies, and from any strain energy stored in the film.

### (b) Other splits

Two other splits produce an element:

$$2\,\mathrm{NiSi}\rightarrow\mathrm{Ni_2Si}+\mathrm{Si}:\quad -1.48+1.78=0.30\ \text{eV},$$

$$2\,\mathrm{NiSi}\rightarrow\mathrm{Ni}+\mathrm{NiSi_2}:\quad -0.90+1.78=0.88\ \text{eV}.$$

These cost 0.15 and 0.44 eV per NiSi, more than the 0.097 eV found in (a). To cover every mixture, choose prices $a$ per Ni atom and $b$ per Si atom that match the two silicide products:

$$2a+b=E_2=-1.48\ \text{eV},\qquad a+2b=E_3=-0.90\ \text{eV}.$$

Twice the first equation minus the second gives $3a=-2.06$ eV. Twice the second minus the first gives $3b=-0.32$ eV. Both prices are negative, so elemental Ni and Si, at zero energy, cost more than their atoms are worth. Ni$_2$Si and NiSi$_2$ cost exactly what theirs are worth. Any mixture of these four phases with three Ni and three Si atoms therefore has an energy of at least

$$3a+3b=-2.06-0.32=-2.38\ \text{eV}.$$

The mixture Ni$_2$Si + NiSi$_2$ reaches this minimum. The split in (a) is thus the cheapest among the listed phases, and NiSi is stable against all of them when no further silicon or nickel is supplied.

### (c) The chemical-potential window

Let $m_\mathrm{Ni}$ and $m_\mathrm{Si}$ be the chemical potentials, measured from the solid elements. In equilibrium with NiSi,

$$m_\mathrm{Ni}+m_\mathrm{Si}=E_1 .$$

Ni$_2$Si does not form if its atoms are worth no more than its energy:

$$2m_\mathrm{Ni}+m_\mathrm{Si}\le E_2\ \Rightarrow\ m_\mathrm{Ni}+E_1\le E_2\ \Rightarrow\ m_\mathrm{Ni}\le E_2-E_1=-0.59\ \text{eV}.$$

For NiSi$_2$, substitute $m_\mathrm{Si}=E_1-m_\mathrm{Ni}$:

$$m_\mathrm{Ni}+2m_\mathrm{Si}\le E_3\ \Rightarrow\ 2E_1-m_\mathrm{Ni}\le E_3\ \Rightarrow\ m_\mathrm{Ni}\ge 2E_1-E_3=-0.88\ \text{eV}.$$

The elements add $m_\mathrm{Ni}\le0$ and $m_\mathrm{Si}\le0$. The latter means $m_\mathrm{Ni}\ge-0.89$ eV, so both are weaker than the limits already found. The width of the window is

$$(E_2-E_1)-(2E_1-E_3)=E_2+E_3-3E_1=D=0.29\ \text{eV}.$$

The disproportionation energy is therefore also the range of nickel chemical potential over which NiSi is stable, as long as both edges are set by the silicides. On the silicon side this needs $E_3\le E_1$, which holds here by only 0.01 eV. If $E_3$ lay above $E_1$, elemental silicon would set the lower edge and the width would be $E_2-2E_1=0.30$ eV instead of $D$. If $D$ were negative, the window would be empty.

### (d) Neglected effects in the film

**Rounding.** Each given energy may be off by 0.005 eV. In the worst case the errors add with the reaction coefficients, giving $(3+1+1)\times0.005=0.025$ eV. Hence $D$ lies between 0.265 and 0.315 eV. This covers rounding, not any error in the method that produced the data.

**Vibrations.** A harmonic mode with quantum $\varepsilon$ has free energy

$$F=\frac{\varepsilon}{2}+kT\ln\left(1-e^{-\varepsilon/kT}\right).$$

With $x=\varepsilon/kT$ small, $\ln(1-e^{-x})=\ln x-x/2+x^2/24+\dots$. The term $-x/2$ cancels the zero-point energy and leaves $F\approx kT\ln x$. Multiplying the frequencies of $N$ modes by $f$ then changes the free energy by $NkT\ln f$. At 1000 K, $kT=0.0862$ eV, so

$$18\times0.0862\times\ln0.95=-0.080\ \text{eV}.$$

The full harmonic expression also gives $-0.080$ eV. Softer products are favoured by heat. To cancel $D$ in this way alone, the product frequencies would have to be about 17 % lower, since $e^{-0.29/(18\times0.0862)}=0.83$. These figures include the change in zero-point energy, $18\times\tfrac12\times(-0.0015)=-0.0135$ eV, which is right if the given energies are for static lattices. If they already contain zero-point motion, only the thermal part counts: it is $-0.067$ eV, and the softening needed to cancel $D$ is about 20 %.

**Electrons.** For a constant density of states $G$, the grand potential contains $-kT\,G\int\ln(1+e^{-(\epsilon-\mu)/kT})\,d\epsilon$. Below $\mu$, use $\ln(1+e^{y})=y+\ln(1+e^{-y})$ with $y=(\mu-\epsilon)/kT$. The term $y$ gives the zero-temperature grand potential, which is not part of the thermal change. The thermal parts below and above $\mu$ are equal, and each contains $\int_0^\infty\ln(1+e^{-y})\,dy=\pi^2/12$. Their sum is

$$-\frac{\pi^2}{6}G(kT)^2=-1.645\times1\times(0.0862)^2=-0.012\ \text{eV}.$$

A constant density of states leaves $\mu$ unshifted, so this is also the free-energy change at fixed electron number.

**Stress.** A film is stressed mainly in its plane, but for an estimate the stress can be treated as a uniform pressure. The work is then pressure times volume change, for three NiSi units:

$$10^9\ \text{Pa}\times0.01\times0.072\times10^{-27}\ \text{m}^3=7.2\times10^{-22}\ \text{J}=0.0045\ \text{eV}.$$

**Interfaces.** A film of thickness $h$ holds $h/(3v)$ balanced reactions per unit area. An interface change $g$ therefore contributes

$$\frac{3gv}{h}=\frac{1\times0.072\times10^{-27}}{20\times10^{-9}}\ \text{J}=3.6\times10^{-21}\ \text{J}=0.0225\ \text{eV}.$$

Setting $3gv/h=D$ gives $h\approx1.5$ nm. With $(v/2)^{1/3}\approx0.23$ nm per atom, such a film is only about seven atomic spacings thick, and bulk energies are themselves doubtful.

If all five effects acted against NiSi, their sum would be 0.14 eV, about half of $D$. For these assumed parameters the sign survives, with 0.15 eV left. The sum is an estimate and not a bound, because the stress and the differences in frequency, density of states, volume and interface energy were all assumed rather than computed or measured for the silicides. Larger values would raise the sum.

**The real contact.** NiSi is used as a contact layer on silicon transistors, in films of roughly ten to a few tens of nanometres. The chosen thickness is typical. The temperature of 1000 K is well above that of device operation and near the rough range in which NiSi films on silicon degrade. An interface change of 1 J/m² is generous, being comparable with a whole surface energy. A real contact also breaks the assumption of isolation, because the film touches silicon. As the first variation shows, this replaces a cost of 0.097 eV per NiSi by a gain of about 0.01 eV.

## Variation 1: NiSi in contact with silicon

*Does NiSi remain stable when silicon is available?* The relevant reaction is now

$$\mathrm{NiSi}+\mathrm{Si}\rightarrow\mathrm{NiSi_2},\qquad E_3-E_1=-0.90+0.89=-0.01\ \text{eV}.$$

The given values favour NiSi$_2$, but only just. In the language of (c), contact with silicon fixes $m_\mathrm{Si}=0$. Equilibrium with NiSi would then require $m_\mathrm{Ni}=-0.89$ eV, which is 0.01 eV outside the window.

Rounding allows any value from $-0.020$ to $0.000$ eV. The reaction involves three atoms, or nine modes, and a 5 % softening of the product contributes $-0.040$ eV at 1000 K. Here the 5 % is measured against the geometric mean of all nine reactant modes. Three of them belong to silicon, whose phonons are stiffer than 0.030 eV, so the value assumed for the split cannot simply be carried over. A stiffening of similar size would contribute about as much with the opposite sign and would make NiSi the stable phase. An interface change of 1 J/m² contributes 0.0075 eV in the 20 nm film. Stress is left out here: the 1 % volume change assumed in (d) was for the split, and this reaction, which takes up silicon, can have a much larger one. The three given energies therefore do not settle which phase is stable on silicon at 1000 K.

A small gain also makes the new phase hard to start. For a spherical nucleus of radius $r$, with interface energy $\gamma$ and free-energy gain $w$ per volume,

$$\Delta F=4\pi r^2\gamma-\tfrac43\pi r^3w .$$

Setting the derivative $8\pi r\gamma-4\pi r^2w$ to zero gives $r=2\gamma/w$, and insertion gives the barrier $16\pi\gamma^3/(3w^2)$. It grows without limit as $w\to0$. The formula holds only while the sphere fits in the film. A gain of 0.01 eV per NiSi$_2$, of volume about $0.04\ \text{nm}^3$, with $\gamma=0.2\ \text{J/m}^2$ gives $r\approx10$ nm, so the nucleus already fills a 20 nm film. A larger nucleus spans the film, and its barrier grows only as $1/w$. The barrier for these values, about 500 eV, would forbid nucleation altogether, yet NiSi$_2$ does form on silicon at high temperature. Real nuclei form at grain boundaries and at the silicon interface, where the net interface cost is far lower. The model shows only the trend: a small gain makes nucleation hard, so NiSi can persist on silicon even where NiSi$_2$ is the stable phase.

## Variation 2: a phase missing from the list

*How low would the energy of Ni$_3$Si$_2$ have to be to overturn the stability of isolated NiSi?* Call this energy $E_4$. Absence of Ni$_3$Si$_2$ requires $3m_\mathrm{Ni}+2m_\mathrm{Si}\le E_4$. With $m_\mathrm{Si}=E_1-m_\mathrm{Ni}$ this becomes

$$m_\mathrm{Ni}\le E_4-2E_1 .$$

The window closes when this upper limit falls below the lower edge $2E_1-E_3$, that is, when

$$E_4<4E_1-E_3=-3.56+0.90=-2.66\ \text{eV}.$$

The split that then becomes favourable is $4\,\mathrm{NiSi}\rightarrow\mathrm{Ni_3Si_2}+\mathrm{NiSi_2}$. For comparison, NiSi + Ni$_2$Si has the same composition as Ni$_3$Si$_2$ and an energy of $-0.89-1.48=-2.37$ eV. Ni$_3$Si$_2$ would have to lie 0.29 eV below that mixture, which is $D$ again, since $(E_1+E_2)-(4E_1-E_3)=D$. If it lies below the mixture by less than this, it is a stable phase that narrows the window of NiSi from above without closing it.

The values used here are listed in the numerical output.

## Computed values

```
Formation energy per formula unit, NiSi: -0.89 eV
Formation energy per formula unit, Ni2Si: -1.48 eV
Formation energy per formula unit, NiSi2: -0.90 eV
Energy of three NiSi: -2.67 eV
Energy of Ni2Si + NiSi2: -2.38 eV
Disproportionation energy D, three NiSi: 0.29 eV
D in kJ per mole of reaction: 28.0 kJ/mol
D per NiSi: 0.0967 eV
Energy per atom, NiSi: -0.4450 eV
Energy per atom, Ni2Si: -0.4933 eV
Energy per atom, NiSi2: -0.3000 eV
Tie line at equal composition, per atom: -0.3967 eV
Depth of NiSi below tie line, per atom: 0.0483 eV
2 NiSi -> Ni2Si + Si: 0.30 eV
Same split, per NiSi: 0.15 eV
2 NiSi -> Ni + NiSi2: 0.88 eV
Same split, per NiSi: 0.44 eV
Ni chemical potential, lower edge: -0.88 eV
Ni chemical potential, upper edge: -0.59 eV
Window width: 0.29 eV
Ni3Si2 energy needed to overturn NiSi: -2.66 eV
NiSi + Si -> NiSi2: -0.01 eV
D, lowest value allowed by rounding: 0.265 eV
D, highest value allowed by rounding: 0.315 eV
Contact reaction, lowest by rounding: -0.020 eV
Contact reaction, highest by rounding: 0.000 eV
Temperature: 1000 K
Thermal energy kT: 0.0862 eV
Film thickness: 20 nm
Volume per NiSi: 0.024 nm^3
Phonon energy: 0.030 eV
Frequency factor, products/reactants: 0.95 (ratio)
Density-of-states change: 1.0 1/eV
Stress: 1.0 GPa
Relative volume change: 1.0 %
Interface-energy change: 1.0 J/m^2
Rounding effect on D: 0.0250 eV
Vibrational effect, full harmonic: -0.0803 eV
Vibrational effect, high-T formula: -0.0796 eV
Electronic effect: -0.0122 eV
Stress work, magnitude: 0.0045 eV
Interface effect, magnitude: 0.0225 eV
Sum of magnitudes: 0.1445 eV
D minus this sum: 0.1455 eV
Softening that cancels D, full: 16.9 %
Softening that cancels D, high-T: 17.1 %
Thickness where interfaces cancel D: 1.55 nm
Contact reaction, vibrational effect: -0.0402 eV
Contact reaction, interface magnitude: 0.0075 eV
```
